# Why symmetric H2 loss from one silicon dimer meets an orbital crossing: a numerical check

```python
"""
Result under test: mirror-symmetric H2 loss from H-Si-Si-H has a crossing of
an odd filled level and an even empty level. In a four-site model it lies at
 t^2 = a*b*(1 - Delta^2/(a+b)^2).
a: H-H coupling; b: Si-Si pi coupling; t: Si-H coupling;
Delta: H minus Si site energy. S/A: even/odd under exchange of the Si atoms.
E1: determinant with reactant occupations; E2: with product occupations.
The ab initio model is Si2H6, with four H caps replacing surface back-bonds.
x: half the H-H distance; z: height of the leaving H atoms above the dimer;
q: position on one chosen symmetric path, 0 for reactant and 1 for product.
Energies are printed in eV and distances in angstrom.
"""
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
from math import comb
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, svd
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, cc, fci, ao2mo, lib

lib.num_threads(1)
EV = constants.physical_constants['Hartree energy in eV'][0]

# ---------- Four-site model ----------
def ring(a, b, t1, t2, delta=0.0, eta=0.0):
    H = np.diag([delta/2, delta/2, -delta/2 + eta, -delta/2 - eta])
    for i, j, value in ((0, 1, a), (2, 3, b), (0, 2, t1), (1, 3, t2)):
        H[i, j] = H[j, i] = -value
    return H

def middle_gap(H):
    e = np.linalg.eigvalsh(H)
    return e[2] - e[1]

a, b, delta = 4.0, 0.5, 1.0
found = minimize_scalar(lambda t: middle_gap(ring(a, b, t, t, delta)),
                        bounds=(0.3, 4.0), method='bounded',
                        options={'xatol': 1e-9})
t_formula = np.sqrt(a*b*(1 - delta**2/(a+b)**2))
assert abs(found.x - t_formula) < 1e-5 and found.fun < 1e-5
swap = np.eye(4)[[1, 0, 3, 2]]
parities = []
for t in (0.8*t_formula, 1.2*t_formula):
    v = np.linalg.eigh(ring(a, b, t, t, delta))[1][:, 1]
    parities.append(v @ swap @ v)
assert np.allclose(parities, [1, -1], atol=1e-8)
no_cross = min(middle_gap(ring(a, b, t, t, 6.0))
               for t in np.linspace(0, 6, 301))
assert no_cross > 1.0
t0, eta = np.sqrt(a*b), 0.01
site_gap = middle_gap(ring(a, b, t0, t0, 0, eta))
assert abs(site_gap - 2*eta*a/(a+b)) < 1e-5
bond_gap = middle_gap(ring(a, b, 1.3*t0, t0/1.3))
assert bond_gap < 1e-10
print(f"Model a, b, Delta = {a:.2f}, {b:.2f}, {delta:.2f} eV")
print(f"Model crossing t: diagonalized {found.x:.5f}, formula {t_formula:.5f} eV")
print(f"Second-level parity below/above crossing: {parities[0]:+.0f}/{parities[1]:+.0f}")
print(f"Smallest gap for Delta = 6 eV: {no_cross:.3f} eV")
print(f"Delta=0, site shifts +/-{eta:.3f} eV: gap {site_gap:.5f} eV")
print(f"Delta=0, Si-H coupling ratio {1.3**2:.2f}: gap {abs(bond_gap):.5f} eV")

# ---------- Coupling of nonorthogonal determinants ----------
def coupling(S, eri, C1, C2):
    U, s, Vt = svd(C1.T @ S @ C2)
    assert s[-1] < 1e-6
    p, r = C1 @ U[:, -1], C2 @ Vt[-1]
    P = (np.outer(p, r) + np.outer(r, p))/2
    J = scf.hf.dot_eri_dm(eri, P, hermi=1)[0]
    return np.prod(s[:-1])**2 * np.sum(P*J)

def ci_matrix(h, g, norb, nelec):
    n = comb(norb, nelec//2)
    op = fci.direct_spin1.absorb_h1e(h, g, norb, nelec, 0.5)
    return np.array([fci.direct_spin1.contract_2e(
        op, row.reshape(n, n), norb, nelec).ravel()
        for row in np.eye(n*n)]).T

rng = np.random.default_rng(4)
B = rng.normal(size=(5, 4, 4))
B = B + B.transpose(0, 2, 1)
g_random = np.einsum('kpq,krs->pqrs', B, B)
h_random = rng.normal(size=(4, 4))
h_random = h_random + h_random.T
# Orbitals 0, 1, 2 are even and orbital 3 is odd in this small test.
C1 = np.array([[np.cos(0.5), 0], [np.sin(0.5), 0], [0, 0], [0, 1.0]])
C2 = np.array([[1.0, 0], [0, 0], [0, 1.0], [0, 0]])
strings = fci.cistring.gen_occslst(range(4), 2)
vectors = []
for C in (C1, C2):
    spin = np.array([np.linalg.det(C[list(o)]) for o in strings])
    vectors.append(np.outer(spin, spin).ravel())
explicit = vectors[0] @ ci_matrix(h_random, g_random, 4, 4) @ vectors[1]
assert abs(explicit - coupling(np.eye(4), g_random, C1, C2)) < 1e-8

# ---------- Cluster and mirror-adapted Hartree-Fock ----------
HALF, QUARTER, BACK, CAP, SIH = 1.20, 1.92, 2.35, 1.48, 1.49
back = np.array([QUARTER-HALF, QUARTER,
                 -np.sqrt(BACK**2-(QUARTER-HALF)**2-QUARTER**2)])/BACK
dangling = np.array([1-2*back[0], 0, -2*back[2]])
dangling /= np.linalg.norm(dangling)
START = np.array([HALF+SIH*dangling[0], SIH*dangling[2]])
END, CONTROL = np.array([0.37, 3.5]), np.array([0.30, 1.0])

def path(q):
    return (1-q)**2*START + 2*q*(1-q)*CONTROL + q*q*END

def cluster(x, z, basis='6-31g', buckle=0.0, slide=0.0, half=HALF):
    atoms = [('Si', (half, 0, buckle)), ('Si', (-half, 0, -buckle)),
             ('H', (x+slide, 0, z)), ('H', (-x+slide, 0, z))]
    for sx in (1, -1):
        for sy in (1, -1):
            atoms.append(('H', (sx*(HALF+CAP*back[0]),
                                sy*CAP*back[1], CAP*back[2])))
    return gto.M(atom=atoms, basis=basis, unit='Angstrom', verbose=0)

def mirror(mol, partners, axis):
    labels = mol.ao_labels(fmt=None)
    place = {(r[0], r[2], r[3]): i for i, r in enumerate(labels)}
    R = np.zeros((len(labels), len(labels)))
    for i, (atom, _, shell, part) in enumerate(labels):
        odd = part.count(axis) == 1 and part != 'x2-y2'
        R[place[(partners[atom], shell, part)], i] = -1 if odd else 1
    return R

block_cache = {}
def symmetry_blocks(mol, basis, keep_x):
    key = (basis, keep_x)
    if key not in block_cache:
        Rx = mirror(mol, [1, 0, 3, 2, 6, 7, 4, 5], 'x')
        Ry = mirror(mol, [0, 1, 2, 3, 5, 4, 7, 6], 'y')
        I, result = np.eye(mol.nao), []
        for sy in (1, -1):
            for sx in ((1, -1) if keep_x else (0,)):
                P = (I + sy*Ry)/2
                if keep_x:
                    P = P @ (I + sx*Rx)/2
                w, v = np.linalg.eigh((P+P.T)/2)
                result.append(v[:, w > 0.5])
        block_cache[key] = result
    return block_cache[key]

def prepare(mol):
    return (mol.intor('int1e_ovlp'), scf.hf.get_hcore(mol),
            mol.intor('int2e', aosym='s8'), mol.energy_nuc(),
            scf.hf.init_guess_by_minao(mol))

def field(ints, D):
    J, K = scf.hf.dot_eri_dm(ints[2], D, hermi=1)
    F = ints[1] + J - K/2
    return F, ints[3] + 0.5*np.sum(D*(ints[1]+F))

def fill(F, S, blocks, occupations):
    D, levels = np.zeros_like(S), []
    for U, n in zip(blocks, occupations):
        e, c = eigh(U.T@F@U, U.T@S@U)
        c = U @ c
        levels.append((e, c))
        D += (c[:, :len(n)]*n) @ c[:, :len(n)].T
    return D, levels

def solve(ints, blocks, occupations, guess=None):
    S = ints[0]
    for shift, limit in ((0.0, 70), (0.3, 250)):
        D = np.array(ints[4] if guess is None else guess)
        Fs, errors = [], []
        for cycle in range(limit):
            F, energy = field(ints, D)
            error = F@D@S
            error = error - error.T
            if cycle > 2 and np.max(abs(error)) < 1e-6:
                return energy, D, fill(F, S, blocks, occupations)[1]
            Fs.append(F + shift*(S-S@D@S/2))
            errors.append(error.ravel())
            Fs, errors = Fs[-8:], errors[-8:]
            n = len(Fs)
            G = np.array(errors) @ np.array(errors).T
            M = -np.ones((n+1, n+1))
            M[:n, :n], M[n, n] = G/max(np.trace(G), 1e-30), 0
            rhs = np.zeros(n+1)
            rhs[n] = -1
            weights = np.linalg.lstsq(M, rhs, rcond=None)[0][:n]
            mixed_F = sum(w*f for w, f in zip(weights, Fs))
            D = fill(mixed_F, S, blocks, occupations)[0]
    raise RuntimeError('Hartree-Fock did not converge')

def full(*counts):
    return [np.full(n, 2.0) for n in counts]

REACTANT, PRODUCT = full(7, 6, 2, 2), full(8, 5, 2, 2)
MIXED = [np.array([2.0]*7+[1]), np.array([2.0]*5+[1]), *full(2, 2)]

def occupied(levels, counts):
    return np.hstack([c[:, :n] for (_, c), n in zip(levels, counts)])

surface_cache = {}
def surface(q, basis='6-31g', half=HALF):
    """E1, E2, absolute coupling and coupled lower energy, all in eV."""
    key = (float(q), basis, half)
    if key not in surface_cache:
        mol = cluster(*path(q), basis, half=half)
        ints, blocks = prepare(mol), symmetry_blocks(mol, basis, True)
        e1, _, l1 = solve(ints, blocks, REACTANT)
        e2, _, l2 = solve(ints, blocks, PRODUCT)
        c = coupling(ints[0], ints[2], occupied(l1, (7, 6, 2, 2)),
                     occupied(l2, (8, 5, 2, 2)))
        low = (e1+e2)/2 - np.hypot((e1-e2)/2, c)
        surface_cache[key] = np.array([e1, e2, abs(c), low])*EV
    return surface_cache[key]

def distances(q):
    x, z = path(q)
    return f"H-H={2*x:.3f} Si-H={np.hypot(x-HALF, z):.3f} angstrom"

grid = np.array([0, 0.25, 0.50, 0.60, 0.65, 0.70, 0.75, 1.0])
data = np.array([surface(q) for q in grid])
zero, zero_low = data[0, 0], data[0, 3]
print(f"Cluster inputs: Si-Si {2*HALF:.2f}, Si-H {SIH:.2f}, cap Si-H {CAP:.2f} angstrom")
print("Path energies in eV, E1 and E2 from reactant E1, lower from reactant lower:")
for q, row in zip(grid, data):
    print(f" q={q:.2f} {distances(q)} E1={row[0]-zero:.3f} "
          f"E2={row[1]-zero:.3f} lower={row[3]-zero_low:.3f}")
assert data[0, 0] < data[0, 1] and data[-1, 0] > data[-1, 1]

# ---------- Orbital crossing in one common mean field ----------
common_cache, last_density = {}, [None]
def common_field(q):
    if q not in common_cache:
        mol = cluster(*path(q))
        ints = prepare(mol)
        _, D, levels = solve(ints, symmetry_blocks(mol, '6-31g', True),
                             MIXED, last_density[0])
        common_cache[q] = mol, ints, levels, D
    return common_cache[q]

def orbital_difference(q):
    levels = common_field(q)[2]
    return (levels[0][0][7] - levels[1][0][5])*EV

def leaving_weight(mol, S, c):
    chosen = [i for i, r in enumerate(mol.ao_labels(fmt=None)) if r[0] in (2, 3)]
    return np.sum((c*(S@c))[chosen])

for name, q in (('reactant', 0.0), ('product', 1.0)):
    mol, ints, levels, _ = common_field(q)
    difference = orbital_difference(q)
    weights = [leaving_weight(mol, ints[0], levels[k][1][:, n])
               for k, n in ((0, 7), (1, 5))]
    print(f"Common field {name}: S-A level {difference:.3f} eV; "
          f"leaving-H weight S {weights[0]:.3f}, A {weights[1]:.3f}")
    assert difference > 0 if q == 0 else difference < 0
    if q == 1:
        assert max(abs(np.array(weights))) < 0.10

def common_determinants(q):
    """Energies of both configurations built from the same orbitals."""
    _, ints, levels, _ = common_field(q)
    C1, C2 = occupied(levels, (7, 6, 2, 2)), occupied(levels, (8, 5, 2, 2))
    e1, e2 = (field(ints, 2*C@C.T)[1] for C in (C1, C2))
    return e1, e2, coupling(ints[0], ints[2], C1, C2)

q_check = 0.65
e1, e2, _ = common_determinants(q_check)
assert abs((e2-e1)*EV - 2*orbital_difference(q_check)) < 3e-4
print(f"Common orbitals at q={q_check:.2f}: E2-E1 {(e2-e1)*EV:.4f}, "
      f"twice the S-A level difference {2*orbital_difference(q_check):.4f} eV")

last_density[0] = common_field(q_check)[3]
upper = 0.80 if orbital_difference(0.80) < 0 else 1.0
lower = q_check if orbital_difference(q_check) > 0 else 0.0
q_orb = brentq(orbital_difference, lower, upper, xtol=1e-5)
print(f"Orbital crossing: q={q_orb:.4f} {distances(q_orb)}")

mol, ints, levels, density = common_field(q_orb)
e1, e2, exchange = common_determinants(q_orb)
core = occupied(levels, (7, 5, 2, 2))
core_F, core_E = field(ints, 2*core@core.T)
active = np.column_stack((levels[1][1][:, 5], levels[0][1][:, 7]))
g_active = ao2mo.kernel(ints[2], active, compact=False).reshape(2, 2, 2, 2)
roots = np.linalg.eigvalsh(ci_matrix(active.T@core_F@active, g_active, 2, 2))+core_E
predicted = (e1+e2)/2 + np.array([-1, 1])*np.hypot((e1-e2)/2, exchange)
assert all(np.min(abs(roots-e)) < 1e-7 for e in predicted)
print(f"At orbital crossing: K {exchange*EV:.3f}, "
      f"state separation {(predicted[1]-predicted[0])*EV:.3f} eV")

def broken_gap(buckle=0.0, slide=0.0):
    m = cluster(*path(q_orb), buckle=buckle, slide=slide)
    found_levels = solve(prepare(m), symmetry_blocks(m, '6-31g', False),
                         [np.array([2.0]*12+[1, 1]), np.full(4, 2.0)], density)[2]
    return (found_levels[0][0][13]-found_levels[0][0][12])*EV

buckle_gaps = [broken_gap(buckle=d) for d in (0.05, 0.10)]
slide_gap = broken_gap(slide=0.10)
assert 1.7 < buckle_gaps[1]/buckle_gaps[0] < 2.3
print(f"Orbital gap for Si heights +/-0.05, +/-0.10 angstrom: "
      f"{buckle_gaps[0]:.4f}, {buckle_gaps[1]:.4f} eV")
print(f"Orbital gap for H-pair sideways shift 0.10 angstrom: {slide_gap:.4f} eV")

# ---------- Crossing of the separately optimized determinants ----------
difference_curve = CubicSpline(grid, data[:, 1]-data[:, 0])
q_det = brentq(difference_curve, 0.5, 1.0)
crossing = surface(q_det)
# The tolerance covers interpolation between the sampled path points.
assert abs(crossing[1]-crossing[0]) < 0.05
print(f"Determinant crossing: q={q_det:.4f} {distances(q_det)}")
print(f"There: E1 {crossing[0]-zero:.3f}, E2 {crossing[1]-zero:.3f}, "
      f"coupling {crossing[2]:.3f}, lower state {crossing[3]-zero_low:.3f} eV")

# ---------- Sizes of omitted effects ----------
i_top = int(np.argmax(data[:, 3]))
assert 0 < i_top < len(grid)-1
q_top = float(grid[i_top])
lower_curve = CubicSpline(grid, data[:, 3])
fine = np.linspace(grid[i_top-1], grid[i_top+1], 2001)
q_max = fine[np.argmax(lower_curve(fine))]
speed = np.linalg.norm((path(q_max+1e-4)-path(q_max-1e-4))/2e-4)
curvature = lower_curve(q_max, 2)/speed**2
assert curvature < 0
omega = np.sqrt(-curvature*constants.e/1e-20/(2*constants.m_p))
temperature = 800.0
thermal = constants.k*temperature/constants.e
quantum = constants.hbar*omega/constants.e
wigner = 1+(quantum/thermal)**2/24
print(f"Interpolated maximum of lower state on chosen path: "
      f"{lower_curve(q_max)-zero_low:.3f} eV at q={q_max:.3f}")
print(f"At {temperature:.0f} K: kT {thermal:.4f} eV, barrier quantum {quantum:.4f} eV, "
      f"Wigner factor {wigner:.3f}")
short = surface(q_top, half=1.15)[3]-data[i_top, 3]
print(f"Absolute lower-state energy shift at q={q_top:.2f} (not relative to reactant) for Si-Si 2.30 angstrom: {short:+.3f} eV")
BIG = '6-31g*'
big_change = surface(q_top, basis=BIG)[3]-surface(0.0, basis=BIG)[3]
print(f"Lower-state energy at q={q_top:.2f}: 6-31G {data[i_top,3]-zero_low:.3f}, "
      f"6-31G* {big_change:.3f} eV")

def correlated(q):
    """CCSD energy in eV from the reactant-occupation determinant."""
    m = cluster(*path(q))
    ints = prepare(m)
    energy, _, levels = solve(ints, symmetry_blocks(m, '6-31g', True), REACTANT)
    e = np.concatenate([v[0] for v in levels])
    c = np.hstack([v[1] for v in levels])
    occ = np.concatenate([np.r_[n, np.zeros(len(v[0])-len(n))]
                          for v, n in zip(levels, REACTANT)])
    order = np.lexsort((e, -occ))
    mf = scf.RHF(m)
    mf.mo_energy, mf.mo_coeff, mf.mo_occ = e[order], c[:, order], occ[order]
    mf.e_tot, mf.converged, mf._eri = energy, True, ints[2]
    solver = cc.CCSD(mf, frozen=10)
    solver.verbose, solver.max_cycle = 0, 60
    solver.conv_tol, solver.conv_tol_normt = 1e-6, 1e-4
    solver.kernel()
    return solver.e_tot*EV if solver.converged else np.nan

cc_change = correlated(q_top)-correlated(0.0)
print(f"CCSD/6-31G energy at q={q_top:.2f} from reactant: "
      f"{cc_change:.3f} eV (nan = not converged)")
print("all assertions hold")
```

Printed output:

```
Model a, b, Delta = 4.00, 0.50, 1.00 eV
Model crossing t: diagonalized 1.37885, formula 1.37885 eV
Second-level parity below/above crossing: +1/-1
Smallest gap for Delta = 6 eV: 1.500 eV
Delta=0, site shifts +/-0.010 eV: gap 0.01778 eV
Delta=0, Si-H coupling ratio 1.69: gap 0.00000 eV
Cluster inputs: Si-Si 2.40, Si-H 1.49, cap Si-H 1.48 angstrom
Path energies in eV, E1 and E2 from reactant E1, lower from reactant lower:
 q=0.00 H-H=3.498 Si-H=1.490 angstrom E1=0.000 E2=22.999 lower=0.000
 q=0.25 H-H=2.239 Si-H=1.375 angstrom E1=1.170 E2=25.398 lower=1.172
 q=0.50 H-H=1.360 Si-H=1.798 angstrom E1=3.646 E2=13.468 lower=3.565
 q=0.60 H-H=1.114 Si-H=2.064 angstrom E1=5.248 E2=9.231 lower=4.824
 q=0.65 H-H=1.014 Si-H=2.215 angstrom E1=5.680 E2=7.607 lower=4.748
 q=0.70 H-H=0.929 Si-H=2.376 angstrom E1=5.822 E2=6.343 lower=4.267
 q=0.75 H-H=0.860 Si-H=2.549 angstrom E1=5.806 E2=5.421 lower=3.754
 q=1.00 H-H=0.740 Si-H=3.597 angstrom E1=5.759 E2=3.968 lower=2.864
Common field reactant: S-A level 11.517 eV; leaving-H weight S 0.175, A 0.480
Common field product: S-A level -0.928 eV; leaving-H weight S 0.001, A 0.004
Common orbitals at q=0.65: E2-E1 1.8583, twice the S-A level difference 1.8583 eV
Orbital crossing: q=0.7238 H-H=0.894 Si-H=2.457 angstrom
At orbital crossing: K 1.997, state separation 3.994 eV
Orbital gap for Si heights +/-0.05, +/-0.10 angstrom: 0.3030, 0.6015 eV
Orbital gap for H-pair sideways shift 0.10 angstrom: 0.0762 eV
Determinant crossing: q=0.7258 H-H=0.892 Si-H=2.464 angstrom
There: E1 5.824, E2 5.826, coupling 1.853, lower state 3.991 eV
Interpolated maximum of lower state on chosen path: 4.863 eV at q=0.618
At 800 K: kT 0.0689 eV, barrier quantum 0.2367 eV, Wigner factor 1.491
Absolute lower-state energy shift at q=0.60 (not relative to reactant) for Si-Si 2.30 angstrom: -0.032 eV
Lower-state energy at q=0.60: 6-31G 4.824, 6-31G* 5.262 eV
CCSD/6-31G energy at q=0.60 from reactant: 4.273 eV (nan = not converged)
all assertions hold
```
